# Wulff polyhedra from dual hulls, and how to identify missing facets

Ranking surfaces by energy can give the wrong crystal. In the tetragonal hafnia model below, the {110} facets cost 1.70 J/m² and appear on the equilibrium shape, while {100} and {112} cost 1.50 J/m² and do not. A facet survives or disappears according to its orientation relative to its competitors as well as its energy. An implementation that keeps the cheapest facets, or assigns area to every listed one, therefore gets the set of facets wrong. The size of the error depends on the case. Here, building the body from the four cheapest forms loses only {110}, 1.3% of the area, lowers the mean surface energy by 0.008 J/m² and raises the energy at fixed volume by 0.07%. The convex hull of a set of dual points settles the question for all facets at once.

## Input and the body to be built

The input is a finite list of distinct unit normals $n_i$ with energies per area $\gamma_i>0$. The normals must not all lie in one closed half-space. Competing crystals are convex polyhedra of fixed volume whose facets have listed normals; edge and corner energies are neglected. Define

$$W=\{x:\ n_i\cdot x\le\gamma_i\ \text{for all } i\},\qquad p_i=\frac{n_i}{\gamma_i},\qquad P=\mathrm{conv}\{p_i\}.$$

Lengths in $W$ carry the unit J/m². A real crystal is $\lambda W$, with $\lambda$ in nm per (J/m²).

Dividing each inequality by $\gamma_i$ gives $p_i\cdot x\le1$. An average of such inequalities with non-negative weights of sum one has the same form, so $x\in W$ means $p\cdot x\le1$ for every $p\in P$.

**Boundedness.** If the origin is interior to $P$, a ball of some radius $r$ about it lies in $P$. Taking $p=rx/|x|$ gives $r|x|\le1$, so $W$ is bounded. If the origin is not interior, a separating plane supplies $d\ne0$ with $p_i\cdot d\le0$ for all $i$. Then $td\in W$ for every $t\ge0$, and $W$ is unbounded. The code must check this before using any corner.

## Hull faces give corners

Let a hull routine return a face as $a\cdot p+b=0$, with $a\cdot p+b\le0$ throughout $P$. The origin is interior, so $b<0$. Dividing $a\cdot p\le-b$ by the positive number $-b$ gives

$$v\cdot p\le1,\qquad v=-\frac{a}{b}.$$

Hence $v\in W$. Equality holds at the dual points on the face. Three of them are not collinear, and their plane misses the origin, so they are linearly independent vectors. Three independent facet planes thus meet at $v$, which is a corner of $W$. Conversely, at a corner of $W$ three independent constraints are equalities, so $v\cdot p=1$ touches $P$ at three non-collinear points and is a hull face.

## Which facets are missing

Facet $i$ has positive area if and only if some $x$ satisfies $p_i\cdot x=1$ and $p_j\cdot x<1$ for all $j\ne i$. If the area is positive, the other planes cut the facet's plane in finitely many lines, which cannot cover it, so such an $x$ exists. Conversely, the strict inequalities persist on a small disc around $x$ in that plane.

The same condition says that the plane $x\cdot p=1$ touches $P$ at $p_i$ alone, which means that $p_i$ is a vertex of $P$. Every such touching plane can be written with right-hand side 1, because the origin is interior.

Define the support value $h_W(u)=\max_{x\in W}u\cdot x$. There are three cases.

- **Vertex:** the facet is present and $h_W(n_i)=\gamma_i$.
- **Interior point:** $(1+\delta)p_i\in P$ for some $\delta>0$, so $p_i\cdot x\le1/(1+\delta)<1$ on $W$. The plane misses the crystal and $h_W(n_i)<\gamma_i$.
- **Boundary point that is not a vertex:** $p_i$ lies on a hull face, so $v\cdot p_i=1$ at the matching corner. The plane touches $W$, but with zero area, along an edge or at a corner.

The hull also measures how far a facet is from appearing. Since $P$ is bounded by the planes $v_k\cdot p=1$, the point $sn$ with $s>0$ stays in $P$ while $s\max_k v_k\cdot n\le1$. The ray along $n$ therefore leaves $P$ at $s=1/h_W(n)$.

## What replaces a missing facet

At the exit point, $n/h_W(n)=\sum_k t_kp_k$, with the sum over vertices of the pierced face, $t_k\ge0$ and $\sum_kt_k=1$. Multiply by $h_W(n)$ and set $c_k=h_W(n)t_k/\gamma_k$:

$$n=\sum_kc_kn_k,\qquad \sum_kc_k\gamma_k=h_W(n)\sum_kt_k=h_W(n).$$

No other non-negative decomposition is cheaper. If $v\in W$ attains the support value, then $h_W(n)=\sum_kc_kn_k\cdot v\le\sum_kc_k\gamma_k$ for any such decomposition. Thus

$$h_W(n)=\min\Big\{\sum_kc_k\gamma_k:\ \sum_kc_kn_k=n,\ c_k\ge0\Big\}.$$

With two terms, this describes unit area of a flat surface replaced by straight ridges with facet areas $c_1$ and $c_2$. The flat facet is missing when it costs more than the ridges, edge energy neglected.

**Threshold of a symmetry form.** Let all members of a form share one energy $\gamma$, and let $W'$ be the body built without that form. By symmetry $h_{W'}(n)$ is the same for all members. If $\gamma\ge h_{W'}(n)$, their planes cut nothing off. If $\gamma<h_{W'}(n)$, they remove part of $W'$. They then cannot all have zero area, since otherwise their dual points would not be vertices, $P$ would be unchanged without them, and $W$ would equal $W'$. By symmetry all members appear. The threshold is $h_{W'}(n)$, with the other energies held fixed.

If reciprocal vectors satisfy $g_3=g_1+g_2$, then $|g_3|n_3=|g_1|n_1+|g_2|n_2$. When facets 1 and 2 share an edge of $W'$, a point on it satisfies both $n_1\cdot v=\gamma_1$ and $n_2\cdot v=\gamma_2$, so the decomposition bound is attained:

$$\gamma_3^{\rm thr}=\frac{|g_1|\gamma_1+|g_2|\gamma_2}{|g_3|}.$$

## Why this body is the equilibrium shape

Joining the origin to each facet divides $W$ into cones of height $\gamma_i$, so $V_W=\frac13\sum_i\gamma_iA_i$. Its surface energy is therefore $F(W)=3V_W$.

Let $K$ be a competing crystal with facet areas $A_i$, and let $K+\varepsilon W$ be the set of sums $k+\varepsilon w$. If such a point lies outside $K$, the segment from $k$ to it leaves $K$ through some facet $i$. The remaining displacement is $\varepsilon tw$ with $0\le t\le1$, so its height above that facet is at most $\varepsilon h_W(n_i)$. The added points fill at most slabs of these heights, plus regions within order $\varepsilon$ of the edges, whose volume is $O(\varepsilon^2)$:

$$V(K+\varepsilon W)\le V_K+\varepsilon\sum_ih_W(n_i)A_i+O(\varepsilon^2).$$

A lower bound follows from the Brunn–Minkowski inequality, $V(A+B)^{1/3}\ge V(A)^{1/3}+V(B)^{1/3}$. For parallel boxes with sides $a_j,b_j$, the arithmetic-geometric mean inequality gives

$$\Big(\prod_j\frac{a_j}{a_j+b_j}\Big)^{1/3}+\Big(\prod_j\frac{b_j}{a_j+b_j}\Big)^{1/3}\le\frac13\sum_j\frac{a_j+b_j}{a_j+b_j}=1,$$

which is the claim. For finite unions of non-overlapping boxes, use induction on the total number of boxes. If $A$ has at least two, a coordinate plane separates two of them and cuts $A$ into $A_\pm$, each with fewer boxes. Translate $B$ so that the same plane cuts it in the same volume fractions $\theta_\pm$. The sets $A_++B_+$ and $A_-+B_-$ lie on opposite sides of a plane, so

$$V(A+B)\ge\sum_\pm\big[V(A_\pm)^{1/3}+V(B_\pm)^{1/3}\big]^3=\sum_\pm\theta_\pm\big[V(A)^{1/3}+V(B)^{1/3}\big]^3,$$

and $\theta_++\theta_-=1$. Filling convex bodies from inside with ever finer boxes extends the result to them.

Setting $A=K$ and $B=\varepsilon W$ and expanding the cube gives

$$V(K+\varepsilon W)\ge V_K+3\varepsilon V_K^{2/3}V_W^{1/3}+O(\varepsilon^2).$$

Compare the two bounds, subtract $V_K$, divide by $\varepsilon$ and let $\varepsilon\to0$. Since $\gamma_i\ge h_W(n_i)$,

$$F(K)=\sum_i\gamma_iA_i\ge\sum_ih_W(n_i)A_i\ge3V_K^{2/3}V_W^{1/3}.$$

For $K=\lambda W$, both ends equal $3\lambda^2V_W$, so the scaled Wulff body is a minimizer. Equality also requires $\sum_i[\gamma_i-h_W(n_i)]A_i=0$. Each term is non-negative, so a facet with $\gamma_i>h_W(n_i)$ has zero area in every minimizer.

The proof uses only $\gamma(n)\ge h_W(n)$ for the facets of $K$. An orientation left off the list is therefore harmless if it satisfies this inequality. If it violates it, its plane would cut $W$, and the computed shape is wrong.

## Pseudocode

```
input: distinct unit normals n[i], energies g[i] > 0
p[i] = n[i] / g[i]
faces = convex_hull(p)            # a.p + b <= 0 inside
if any b >= -tolerance: stop, body unbounded
corners = merge_equal(-a/b for each face)
for each i:
    C = corners with |n[i].v - g[i]| < tolerance
    if C has fewer than 3 points: area[i] = 0
    else: order C by angle in the facet plane
          area[i] = polygon area
    h[i] = max over corners of n[i].v
    if area[i] > area_tolerance: present
    else if g[i] - h[i] > tolerance: missing, plane clear of W
    else: missing, plane touches W
volume = sum(g[i] * area[i]) / 3
for each symmetry form:
    rebuild without it; threshold = h of the reduced body
                        (infinite if that body is unbounded)
```

With in-plane coordinates $(x_m,y_m)$ in angular order, the polygon area is $\frac12|\sum_m(x_my_{m+1}-x_{m+1}y_m)|$, the last corner being followed by the first.

**Cost.** A three-dimensional hull of $N$ points can be found in $O(N\log N)$ operations. If $M$ facets are present, each corner has at least three edges and each edge two ends, so $3C\le2E$ for $C$ corners and $E$ edges. Euler's relation $C-E+M=2$ then gives $C\le2M-4$. Scanning all corners for every facet, as above, costs $O(N^2)$, as does pairwise merging. Intersecting all triples of planes and checking each point against all constraints costs $O(N^4)$.

## Stability and failure modes

**Repeated corners.** Hull routines often split a face with more than three vertices into triangles. All of them give the same $v$, up to rounding, and must be merged before edges or corners are counted.

**Nearly unbounded bodies.** For unit $a$, $|v|=1/|b|$, so an error $\delta b$ moves the corner by about $|v|^2|\delta b|$. Distant corners are inaccurate. Dividing all energies by their mean makes absolute tolerances meaningful, but does not cure a badly chosen list of normals.

**Nearly tangent facets.** Let a form lie a small energy $\delta$ below its threshold. If its plane cuts off an edge, the new facet's width is proportional to $\delta$, and so is its area. If it cuts off a corner, both dimensions are proportional to $\delta$ and the area scales as $\delta^2$. An area tolerance of $10^{-9}$, in units where energies are of order one, can thus hide a corner facet with $\delta$ of order $10^{-5}$. The distance from threshold is a better report than a bare verdict.

**Polar crystals.** Replace $\gamma_i$ by $\gamma_i'=\gamma_i+n_i\cdot t$. Then $n_i\cdot x\le\gamma_i$ is equivalent to $n_i\cdot(x+t)\le\gamma_i'$, so $W$ is merely translated by $t$. The energy of any closed crystal is unchanged because $\sum_iA_in_i=0$. Energies of opposite polar faces may therefore be divided between them by any such shift, provided it is applied to every facet, inclined ones included, and keeps all $\gamma_i'$ positive.

## A tetragonal hafnia crystallite

The example is a free, clean crystallite without net polarization, with the primitive cell $a=0.36$ nm, $c=0.52$ nm. A bulk-cut {110} face would end a stack of oppositely charged Hf and O planes, so the energy assigned to it stands for a reconstructed, charge-compensated surface. The energies, in J/m², are rough model values: 1.10 for {101}, 1.30 for {001}, 1.50 for {100}, 1.70 for {110} and 1.50 for {112}. They make 26 dual points.

For (100), the dual point lies at $1/1.50=0.667$ m²/J, inside the hull, which the ray leaves at 0.747. The normal of (101) is $(0.8222,0,0.5692)$. Adding it to that of $(10\bar1)$ cancels the $z$ components, so each enters with weight $1/(2\times0.8222)=0.608$. The ridges cost

$$2\times0.6081\times1.10=1.338\ \text{J/m}^2,$$

which is 0.162 below the flat facet. For (112), the reciprocal vector is the sum of those of (101) and (011), each normal has weight 0.6145, and the threshold is $2\times0.6145\times1.10=1.352$ J/m². This facet misses by 0.148. If {112} is set to its threshold, with the other energies fixed, its planes touch $W$ along edges and its area remains zero.

The {110} form has a high threshold because it cuts off protruding corners. Without it, {101} facets meet at $x=y=1.10/0.8222=1.338$, $z=0$, where $n_{110}\cdot v=\sqrt2\times1.338=1.892$ J/m². Its energy of 1.70 lies below that.

Three corners generate all 24 by symmetry. On the top facet $z=1.30$, and the (101) plane gives

$$x=y=\frac{1.10-0.5692\times1.30}{0.8222}=0.438.$$

At the equator, $x=1.338$ and $y=1.70\sqrt2-1.338=1.066$. On the diagonal, $x=y=1.70/\sqrt2=1.202$, and the (101) plane gives $z=0.196$. The body has 14 facets and 36 edges, and $24-36+14=2$ as required.

A sphere 8 nm across has a volume of 268.1 nm³. With $V_W=8.882$ (J/m²)³,

$$\lambda=\left(\frac{268.1}{8.882}\right)^{1/3}=3.114\ \text{nm per (J/m}^2).$$

Each {001} facet is a square of side $2\times0.438\,\lambda=2.73$ nm, and the pair has an area of 14.9 nm². The shares of total area are 92.3% for {101}, 6.5% for {001} and 1.3% for {110}. The surface energy is $3V_W\lambda^2=2.58\times10^{-16}$ J, or about 1600 eV.

Two comparisons show what departures from this shape cost. Among 200 polyhedra with every facet distance multiplied by a random factor between 0.7 and 1.3, the lowest energy was 1.1% above that of the Wulff body of equal volume. This minimum depends on the random sample (other sets of 200 give 0.5% to 1.8%); the median excess is about 6%. Pulling the {100} planes in to 0.9 of their threshold distance, with the other relative distances fixed, costs 3.3%.

Size also carries a thermodynamic cost. From $F=3V_W\lambda^2$ and $V=V_W\lambda^3$,

$$\frac{dF}{dV}=\frac{6V_W\lambda}{3V_W\lambda^2}=\frac2\lambda=0.64\ \text{GPa},$$

since 1 J/m² per nm is 1 GPa. This is 0.135 eV per HfO₂ unit.

## How far the verdict can be trusted

The crystallite is 8.1 nm high and would fit in a memory-capacitor film about 10 nm thick, but its energies are only rough. When all five were varied independently and uniformly by up to ±0.1 J/m², {100} was missing in 94.5% of 400 trials, {112} in 94.0% and {110} in 5.8%. These counts scatter by about one percentage point. In this range each threshold is a fixed multiple $w$ of the {101} energy ($w=1.216$, $1.229$, $1.720$), so a verdict with margin $m$ flips with probability $[0.1(1+w)-m]^2/(0.08w)$. The exact chances of being missing are then 96.4%, 94.3% and 4.6%. At 800 K, softening nine surface modes per cation site by 10% changes the classical free energy by $9k_BT\ln0.9$ per site. On {101}, with 0.114 nm² per cation, this is −0.09 J/m². The cation layers of {100} and {112} are sparser, with about 0.19 nm² per cation, so there it is about −0.06 J/m². Acting on one missing form alone, that closes a little over a third of its margin. Real grains also touch electrodes, other grains or amorphous oxide, whose interface energies replace the clean-surface values. As a scale, binding of 0.3 eV per cation site lowers the energy by 0.42 J/m² on {101} and by about 0.26 J/m² on {100} or {112}, which is enough to bring in either of these two if it acts on that form alone. The same reduction $\Delta$ on every facet does the opposite: the (100) energy falls by $\Delta$ but its threshold by $1.216\Delta$, so the margin grows. Binding can bring in {100} or {112} only if it lowers the energy of that form by more than that of {101}. It can also remove {110}, whose threshold falls by $(\sqrt2/0.8222)\Delta=1.720\Delta$ under the same uniform reduction. Its margin of 0.192 J/m² is used up at $\Delta=0.192/0.720=0.27$ J/m²; just beyond this value only {101} and {001} remain.

Edges are not negligible at this size. Assigning them the mean surface energy times 0.3 nm gives 13% of the surface energy. This share falls inversely with crystal size. The {110} facets are about 1.2 nm across, only a few cell lengths, so their presence at 8 nm is uncertain. A biaxial film strain of 1% with a biaxial modulus of 300 GPa adds about 3% of the surface energy.

A larger term concerns the phase. If monoclinic hafnia is lower in bulk energy by roughly 0.1 eV per HfO₂, the difference for this crystallite is roughly 800 eV, about half its surface energy. At fixed phase and volume this is a constant and does not alter the Wulff shape. Whether the tetragonal crystallite is stable against the monoclinic one requires a second Wulff construction with monoclinic surface energies. The remaining values are in the numerical output.

## Numbers as computed

```
cell: a = 0.36 nm, c = 0.52 nm; HfO2 volume = 0.03370 nm^3
energies, thresholds, h_W in J/m^2; dual lengths in m^2/J
{101} faces 8, gamma 1.10, threshold 1.8371, h_W 1.1000, present
   normal [0.8222 0.     0.5692], |p| 0.9091, ray leaves hull at 0.9091
{001} faces 2, gamma 1.30, threshold 1.9325, h_W 1.3000, present
   normal [0. 0. 1.], |p| 0.7692, ray leaves hull at 0.7692
{100} faces 4, gamma 1.50, threshold 1.3379, h_W 1.3379, MISSING
   normal [1. 0. 0.], |p| 0.6667, ray leaves hull at 0.7474
{110} faces 4, gamma 1.70, threshold 1.8921, h_W 1.7000, present
   normal [0.7071 0.7071 0.    ], |p| 0.5882, ray leaves hull at 0.5882
{112} faces 8, gamma 1.50, threshold 1.3520, h_W 1.3520, MISSING
   normal [0.5053 0.5053 0.6996], |p| 0.6667, ray leaves hull at 0.7397
(1, 0, 0) is replaced by: 0.6081 x (1, 0, -1), 0.6081 x (1, 0, 1)
   margin gamma - threshold = 0.1621 J/m^2
(1, 1, 2) is replaced by: 0.6145 x (0, 1, 1), 0.6145 x (1, 0, 1)
   margin gamma - threshold = 0.1480 J/m^2
W: 14 facets, 36 edges, 24 corners
corners of W with x >= y >= 0, z >= 0 (J/m^2):
   1.3379, 1.0663, 0.0000
   1.2021, 1.2021, 0.1962
   0.4379, 0.4379, 1.3000
volume of W = 8.8815 (J/m^2)^3
least relative energy of 200 random polyhedra = 1.01133
relative energy, {100} forced in at 0.9 threshold = 1.03291
equal-volume sphere diameter = 8.0 nm
crystal volume = 268.08 nm^3, HfO2 units = 7956
scale = 3.1136 nm per (J/m^2)
{101} distance 3.425 nm, form area 212.73 nm^2, share 92.28 %
{001} distance 4.048 nm, form area 14.87 nm^2, share 6.45 %
{110} distance 5.293 nm, form area 2.92 nm^2, share 1.27 %
crystal height along c = 8.095 nm
crystal width along a = 8.331 nm
total area = 230.52 nm^2, mean gamma = 1.1205 J/m^2
surface energy = 2.5830e-16 J = 1612.2 eV
dF/dV = 0.6423 GPa = 0.1351 eV per HfO2
missing in 400 trials, energies +-0.1 J/m^2: {101} 0.0 %, {001} 0.0 %, {100} 94.5 %, {110} 5.8 %, {112} 94.0 %
area per cation on {101} = 0.1138 nm^2
vibrations, 10 % softer, 9 modes/site, 800 K: -0.092 J/m^2
adsorption 0.3 eV per site: lowers gamma by 0.422 J/m^2
edge energy (mean gamma x 0.3 nm) / surface energy = 0.1308
film strain 1 %, modulus 300 GPa: strain / surface energy = 0.0311
monoclinic bulk gain 0.1 eV per HfO2: total 795.6 eV, / surface energy = 0.4935
```
